# Why a uniform cap cancels from the Si 2p oxide-thickness ratio: a numerical check

```python
"""
Result under test: a uniform cap cancels from the oxide/element Si 2p ratio
of a cap/SiO2/Si stack if both components share one attenuation length there:
    R = R0 * (exp(d / (L_oxide * cosine)) - 1)
R: oxide/element peak-area ratio; R0: thick-oxide/bare-silicon signal ratio;
d: oxide thickness; L: attenuation length; cosine: cosine of the emission
angle from the surface normal. Lengths are in nm and energies in eV.
Layer order in arrays: cap, oxide, silicon.
"""
import numpy as np

# Rough typical parameters of a hafnia-capped gate stack
CAP, OXIDE = 2.0, 1.2
LENGTHS = np.array([2.2, 3.5, 3.0])
TRANSPORT = np.array([6.0, 30.0, 25.0])
R0 = 0.9
ANGLE = 35.0
COSINE = np.cos(np.radians(ANGLE))
PHOTON, BIND_ELEMENT, BIND_OXIDE, POWER = 1487.0, 99.0, 103.0, 0.75
SOURCE_ELEMENT = 1.0
SOURCE_OXIDE = R0 * LENGTHS[2] / LENGTHS[1]
STEP = 0.002
DEPTHS = (np.arange(45000) + 0.5) * STEP
rng = np.random.default_rng(12345)


def signals(cap, oxide, cosine, cap_split=0.0, oxide_split=0.0):
    """Sum escape probabilities over depth; splits shorten oxide-peak lengths."""
    layer = (DEPTHS > cap).astype(int) + (DEPTHS > cap + oxide)
    length = LENGTHS[layer]
    shrink = np.array([1 - cap_split, 1 - oxide_split, 1.0])[layer]

    def escape(local_length):
        loss = STEP / (local_length * cosine)
        return np.exp(-(np.cumsum(loss) - loss / 2))

    oxide_signal = SOURCE_OXIDE * STEP * escape(length * shrink)[layer == 1].sum()
    element_signal = SOURCE_ELEMENT * STEP * escape(length)[layer == 2].sum()
    return np.array([oxide_signal, element_signal])


def ratio(pair):
    return pair[0] / pair[1]


def thickness(measured_ratio):
    return LENGTHS[1] * COSINE * np.log(1 + measured_ratio / R0)


# Signals and cancellation, depth sums against closed formulas
A = np.exp(-CAP / (LENGTHS[0] * COSINE))
B = np.exp(-OXIDE / (LENGTHS[1] * COSINE))
formula_signals = A * COSINE * np.array([
    SOURCE_OXIDE * LENGTHS[1] * (1 - B), SOURCE_ELEMENT * LENGTHS[2] * B])
bare = signals(0.0, OXIDE, COSINE)
capped = signals(CAP, OXIDE, COSINE)
assert np.allclose(capped, formula_signals, rtol=1e-6)
R = R0 * (np.exp(OXIDE / (LENGTHS[1] * COSINE)) - 1)
cap_table = []
for cap in (0.0, 1.0, 2.0, 4.0):
    pair = signals(cap, OXIDE, COSINE)
    assert abs(ratio(pair) / R - 1) < 1e-6
    assert abs(thickness(ratio(pair)) - OXIDE) < 1e-5
    cap_table.append((cap, *(pair / (LENGTHS[2] * COSINE)), ratio(pair),
                      thickness(ratio(pair))))
thick_oxide = signals(0.0, 80.0, COSINE)[0]
bare_silicon = signals(0.0, 0.0, COSINE)[1]
assert abs(thick_oxide / bare_silicon / R0 - 1) < 1e-6

# Sharing in the oxide is not needed for cancellation of the cap
split_bare = ratio(signals(0.0, OXIDE, COSINE, oxide_split=0.3))
split_capped = ratio(signals(CAP, OXIDE, COSINE, oxide_split=0.3))
assert abs(split_capped / split_bare - 1) < 1e-9
assert abs(split_bare / R - 1) > 0.01

# Unequal lengths in the cap, caused by the different kinetic energies
energy_element = PHOTON - BIND_ELEMENT
energy_oxide = PHOTON - BIND_OXIDE
split = 1 - (energy_oxide / energy_element) ** POWER
linear_split = POWER * (energy_element - energy_oxide) / energy_element
assert abs(linear_split / split - 1) < 0.01
energy_factor = (ratio(signals(CAP, OXIDE, COSINE, split, split))
                 / ratio(signals(0.0, OXIDE, COSINE, split, split)))
inverse_difference = (1 / (1 - split) - 1) / LENGTHS[0]
assert abs(energy_factor - np.exp(-CAP * inverse_difference / COSINE)) < 1e-9
energy_shift = thickness(ratio(signals(CAP, OXIDE, COSINE, split))) - OXIDE
linear_shift = -CAP * LENGTHS[1] / LENGTHS[0] * (1 - B) * split
assert abs(energy_shift / linear_shift - 1) < 0.01

# Finite acceptance cone
HALF_ANGLE = 10.0
nodes, node_weights = np.polynomial.legendre.leggauss(8)
edge = np.cos(np.radians(HALF_ANGLE))
cone_cosines = (1 + edge) / 2 + (1 - edge) / 2 * nodes
azimuths = 2 * np.pi * np.arange(16) / 16


def cone(cap):
    total, weighted_cosine = np.zeros(2), 0.0
    for cone_cosine, weight in zip(cone_cosines, node_weights):
        for azimuth in azimuths:
            direction = (COSINE * cone_cosine + np.sqrt(1 - COSINE**2)
                         * np.sqrt(1 - cone_cosine**2) * np.cos(azimuth))
            pair = signals(cap, OXIDE, direction)
            total += weight * pair
            weighted_cosine += weight * direction * pair.sum()
    return ratio(total), weighted_cosine / total.sum()


cone_bare, mean_cosine_bare = cone(0.0)
cone_capped, mean_cosine_capped = cone(CAP)
assert mean_cosine_capped > mean_cosine_bare
assert cone_capped < cone_bare
cone_factor = cone_capped / cone_bare


# Reversed electron paths: start at the detector side and enter the stack.
# Collisions times mean free path estimate the path length in each layer.
def random_paths(cap, scattering, count):
    free_path = 1 / (1 / LENGTHS + scattering / TRANSPORT)
    elastic_chance = 1 - free_path / LENGTHS
    first_edge = cap / free_path[0]
    second_edge = first_edge + OXIDE / free_path[1]
    position, direction = np.zeros(count), np.full(count, COSINE)
    collisions = np.zeros(3)
    while position.size:
        position = position + direction * rng.exponential(size=position.size)
        position = position[position > 0]
        layer = (position > first_edge).astype(int) + (position > second_edge)
        collisions += np.bincount(layer, minlength=3)
        survives = rng.random(position.size) < elastic_chance[layer]
        position = position[survives]
        direction = rng.uniform(-1, 1, position.size)
    path = collisions * free_path
    return SOURCE_OXIDE * path[1] / (SOURCE_ELEMENT * path[2])


def batches(cap, scattering):
    values = [random_paths(cap, scattering, 400000) for _ in range(20)]
    return np.mean(values), np.std(values, ddof=1) / np.sqrt(len(values))


straight, straight_error = batches(CAP, 0.0)
assert abs(straight - R) < 5 * straight_error
assert straight_error / R < 0.005
elastic_bare, elastic_bare_error = batches(0.0, 1.0)
elastic_capped, elastic_capped_error = batches(CAP, 1.0)
elastic_factor = elastic_capped / elastic_bare
elastic_error = elastic_factor * np.hypot(
    elastic_bare_error / elastic_bare, elastic_capped_error / elastic_capped)

# Lateral variation: two equal areas
patch_caps, patch_oxides = np.array([1.0, 3.0]), np.array([1.0, 1.4])
patchy_cap = sum(signals(cap, OXIDE, COSINE) for cap in patch_caps)
assert abs(ratio(patchy_cap) / ratio(bare) - 1) < 1e-9
joint_bare = ratio(sum(signals(0.0, oxide, COSINE) for oxide in patch_oxides))
joint_capped = ratio(sum(signals(cap, oxide, COSINE)
                         for cap, oxide in zip(patch_caps, patch_oxides)))
patch_A = np.exp(-patch_caps / (LENGTHS[0] * COSINE))
patch_B = np.exp(-patch_oxides / (LENGTHS[1] * COSINE))
average_formula = patch_A.mean() / (patch_A * patch_B).mean()
assert abs((1 + joint_capped / R0) / average_formula - 1) < 1e-6
assert abs(joint_capped / joint_bare - 1) > 0.01
# All four pairings equally common: cap and oxide are uncorrelated
crossed = ratio(sum(signals(cap, oxide, COSINE)
                    for cap in patch_caps for oxide in patch_oxides))
assert abs(crossed / joint_bare - 1) < 1e-9

# Counting noise at fixed exposure
BARE_ELEMENT_COUNTS = 1.0e5
noise = []
for pair in (bare, capped):
    counts = pair / bare[1] * BARE_ELEMENT_COUNTS
    draws = rng.poisson(counts, size=(40000, 2))
    simulated = np.std(thickness(draws[:, 0] / draws[:, 1]))
    predicted = LENGTHS[1] * COSINE * (1 - B) * np.sqrt((1 / counts).sum())
    assert abs(simulated / predicted - 1) < 0.03
    noise.append((predicted, simulated))
noise_growth = noise[1][0] / noise[0][0]
assert abs(noise[1][1] / noise[0][1] / np.exp(
    CAP / (2 * LENGTHS[0] * COSINE)) - 1) < 0.03


def report_factor(name, factor):
    print(f"{name}: capped/bare ratio = {factor:.5f}, "
          f"thickness shift = {thickness(R * factor) - OXIDE:+.5f} nm")


print("INPUTS (rough typical values)")
print(f"cap thickness = {CAP:.1f} nm; oxide thickness = {OXIDE:.1f} nm")
print("attenuation lengths HfO2, SiO2, Si =", LENGTHS, "nm")
print(f"R0 = {R0:.2f}; emission angle = {ANGLE:.0f} deg; cosine = {COSINE:.5f}")
print(f"source strength oxide/element = {SOURCE_OXIDE / SOURCE_ELEMENT:.4f}")
print("IDEAL MODEL (signals relative to bare thick silicon)")
print(f"cap transmission A = {A:.5f}; oxide transmission B = {B:.5f}")
print(f"ratio from formula = {R:.5f}")
for cap, oxide_part, element_part, value, found in cap_table:
    print(f"cap {cap:.1f} nm: oxide = {oxide_part:.5f}, element = "
          f"{element_part:.5f}, R = {value:.5f}, d = {found:.4f} nm")
print(f"Monte Carlo, no elastic scattering: R = {straight:.5f} "
      f"+/- {straight_error:.5f}")
print("OXIDE LENGTH SHORTENED BY 30% FOR OXIDE ELECTRONS ONLY")
print(f"bare R = {split_bare:.5f}; capped R = {split_capped:.5f}")
print("NEGLECTED EFFECTS")
print(f"photon energy = {PHOTON:.0f} eV; power of energy law = {POWER:.2f}")
print(f"binding energies element, oxide = {BIND_ELEMENT:.0f}, {BIND_OXIDE:.0f} eV")
print(f"kinetic energies element, oxide = {energy_element:.0f}, "
      f"{energy_oxide:.0f} eV")
print(f"fractional length difference = {100 * split:.4f} %")
report_factor("energy difference", energy_factor)
print(f"linear estimate of energy shift = {linear_shift:+.5f} nm")
print(f"acceptance half-angle = {HALF_ANGLE:.0f} deg")
print(f"mean cosine bare, capped = {mean_cosine_bare:.5f}, {mean_cosine_capped:.5f}")
report_factor("finite acceptance", cone_factor)
print("transport lengths HfO2, SiO2, Si =", TRANSPORT, "nm")
report_factor("elastic scattering", elastic_factor)
print(f"standard error of elastic capped/bare ratio = {elastic_error:.5f}")
print("LATERAL VARIATION (two equal areas)")
print("cap thicknesses =", patch_caps, "nm; oxide thicknesses =", patch_oxides, "nm")
print(f"patchy cap, uniform {OXIDE:.1f} nm oxide: d = "
      f"{thickness(ratio(patchy_cap)):.4f} nm")
print(f"varying together: bare d = {thickness(joint_bare):.4f} nm, "
      f"capped d = {thickness(joint_capped):.4f} nm")
print(f"uncorrelated variation, capped: d = {thickness(crossed):.4f} nm")
print("COUNTING NOISE")
print(f"bare element counts = {BARE_ELEMENT_COUNTS:.0f}")
print(f"thickness noise bare, capped = {noise[0][0]:.5f}, {noise[1][0]:.5f} nm")
print(f"noise growth factor = {noise_growth:.4f}")
print("verified")
```

It prints:

```
INPUTS (rough typical values)
cap thickness = 2.0 nm; oxide thickness = 1.2 nm
attenuation lengths HfO2, SiO2, Si = [2.2 3.5 3. ] nm
R0 = 0.90; emission angle = 35 deg; cosine = 0.81915
source strength oxide/element = 0.7714
IDEAL MODEL (signals relative to bare thick silicon)
cap transmission A = 0.32963; oxide transmission B = 0.65800
ratio from formula = 0.46778
cap 0.0 nm: oxide = 0.30780, element = 0.65800, R = 0.46778, d = 1.2000 nm
cap 1.0 nm: oxide = 0.17672, element = 0.37778, R = 0.46778, d = 1.2000 nm
cap 2.0 nm: oxide = 0.10146, element = 0.21689, R = 0.46778, d = 1.2000 nm
cap 4.0 nm: oxide = 0.03344, element = 0.07149, R = 0.46778, d = 1.2000 nm
Monte Carlo, no elastic scattering: R = 0.46732 +/- 0.00065
OXIDE LENGTH SHORTENED BY 30% FOR OXIDE ELECTRONS ONLY
bare R = 0.43090; capped R = 0.43090
NEGLECTED EFFECTS
photon energy = 1487 eV; power of energy law = 0.75
binding energies element, oxide = 99, 103 eV
kinetic energies element, oxide = 1388, 1384 eV
fractional length difference = 0.2162 %
energy difference: capped/bare ratio = 0.99760, thickness shift = -0.00236 nm
linear estimate of energy shift = -0.00235 nm
acceptance half-angle = 10 deg
mean cosine bare, capped = 0.81609, 0.81949
finite acceptance: capped/bare ratio = 0.99484, thickness shift = -0.00507 nm
transport lengths HfO2, SiO2, Si = [ 6. 30. 25.] nm
elastic scattering: capped/bare ratio = 1.05732, thickness shift = +0.05566 nm
standard error of elastic capped/bare ratio = 0.00143
LATERAL VARIATION (two equal areas)
cap thicknesses = [1. 3.] nm; oxide thicknesses = [1.  1.4] nm
patchy cap, uniform 1.2 nm oxide: d = 1.2000 nm
varying together: bare d = 1.1930 nm, capped d = 1.0941 nm
uncorrelated variation, capped: d = 1.1930 nm
COUNTING NOISE
bare element counts = 100000
thickness noise bare, capped = 0.00549, 0.00957 nm
noise growth factor = 1.7418
verified
```
